\section*{Molecular transmission of a short tube: error of a common interpolation}

\section*{Problem}

A cylindrical hole of diameter $d$ and length $L$ joins a dilute gas to an empty space. Its transmission probability $W$ is the fraction of the entering molecules that finally leave by the far end. A frequently useful estimate is
\begin{equation}
W_{\rm int}=\frac{1}{1+3L/(4d)} .
\end{equation}
For $L=d$ the accurate value is $W=0.514$. Derive this value, compare the estimate with it, and show that the estimate is too high by about 11 percent of $W$.

Assume that the molecules enter uniformly over the mouth with the cosine law: the probability per solid angle at angle $\theta$ to the surface normal is $\cos\theta/\pi$. They do not collide with one another. The wall absorbs none of them for good and re-emits each by the cosine law, whatever its direction of arrival.

\section*{Hints}

\begin{enumerate}
\item Take the radius as the unit of length, so that $L=d=2$. First find the probability $F(z)$ that a molecule leaving a disc across the tube reaches a second disc, at distance $z$, without touching the wall.
\item Exchange between two surfaces that emit by the cosine law is symmetric. Use this to turn $F$ into probabilities for molecules leaving the wall.
\item Let $w(x)$ be the chance of final exit at the far end after leaving the wall at depth $x$. What is $w(x)+w(L-x)$?
\item Try a straight line for $w$. See by how much it fails to satisfy the balance equation, and turn that failure into bounds on $W$.
\end{enumerate}

\section*{Solution}

\subsection*{Flight from disc to disc}

Write $h=\sqrt{z^2+4}$. A molecule starting at angle $\theta$ is displaced sideways by $q=z\tan\theta$ over the distance $z$. The cosine law gives $2\sin\theta\cos\theta\,d\theta=d(\sin^2\theta)$, with $\sin^2\theta=q^2/(q^2+z^2)$. For a uniformly chosen starting point, the chance of still being inside the unit circle is the overlap of two discs shifted by $q$, divided by $\pi$:
\begin{equation}
A(q)=\frac1\pi\left[2\arccos\frac q2-\frac q2\sqrt{4-q^2}\right],\qquad
A'(q)=-\frac{\sqrt{4-q^2}}{\pi}.
\end{equation}
In the integration by parts below the boundary terms vanish, because $A(2)=0$ and $q^2=0$ at the lower end:
\begin{align}
F(z)&=\int_0^2 A\,d\!\left(\frac{q^2}{q^2+z^2}\right)
=\frac1\pi\int_0^2\frac{q^2\sqrt{4-q^2}}{q^2+z^2}\,dq\nonumber\\
&=1-\frac{z^2}{\pi}\int_0^2\frac{\sqrt{4-q^2}}{q^2+z^2}\,dq .
\end{align}
With $q=2\sin\alpha$ the last integral is
\begin{equation}
\int_0^{\pi/2}\left[\frac{h^2}{z^2+4\sin^2\alpha}-1\right]d\alpha
=\frac{\pi h}{2z}-\frac\pi2,
\end{equation}
where $u=\tan\alpha$ turns the first term into $h^2\int_0^\infty du/(z^2+h^2u^2)$. Since $(h-z)(h+z)=4$,
\begin{equation}
F(z)=1+\frac{z^2}{2}-\frac{zh}{2}=\frac{(h-z)^2}{4}=\frac{4}{(h+z)^2}.
\end{equation}

\subsection*{Flight from the wall}

Of the molecules leaving a disc, the fraction $-F'(z)\,dz$ lands on the wall ring between $z$ and $z+dz$. Let $G(z)$ be the chance that a molecule leaving the wall crosses a disc at axial distance $z$ before its next wall hit. The disc has area $\pi$ and the ring $2\pi\,dz$, so symmetry of exchange requires $\pi(-F'dz)=2\pi\,dz\,G$. With $h'=z/h$ we have $F'=-2F/h$, hence
\begin{equation}
G=-\frac{F'}2=\frac Fh,\qquad G(0)=\frac12 .
\end{equation}
Molecules that cross the disc at $z$ but not the one at $z+dz$ have landed between them. The landing density is therefore
\begin{equation}
K(z)=-G'=\frac{2F}{h^2}+\frac{zF}{h^3}=\frac{F(2h+z)}{h^3}>0 .
\end{equation}
Inserting $F=(z^2+2-zh)/2$ gives the equivalent form $K=\frac12-z(z^2+6)/(2h^3)$, and from it
\begin{equation}
K'=-\frac{(3z^2+6)(z^2+4)-3z^2(z^2+6)}{2h^5}=-\frac{12}{h^5}.
\end{equation}
Thus $K$ decreases with distance.

\subsection*{The balance equation}

A molecule leaving the wall at $x$ either flies straight out of the far end or lands at some $y$ and starts again. Write $(\mathcal Kf)(x)=\int_0^LK(|x-y|)f(y)\,dy$. Then
\begin{equation}
w(x)=G(L-x)+(\mathcal Kw)(x),\qquad
W=F(L)+2\int_0^L G(x)w(x)\,dx .
\label{balance}
\end{equation}
The factor 2 comes from the first-hit density $-F'=2G$.

By reflection, $w(L-x)$ is the chance of leaving from $x$ by the entrance. Each molecule leaves by one end or the other, so $w(x)+w(L-x)=1$, and $\varphi=w-\frac12$ is odd about the middle. Because $\int_0^LK(|x-y|)dy=1-G(x)-G(L-x)$, equation (\ref{balance}) becomes
\begin{equation}
\varphi-\mathcal K\varphi=g,\qquad g(x)=\tfrac12[G(L-x)-G(x)] .
\end{equation}
In $W$ the constant $\frac12$ contributes $\frac12[1-F(L)]$. Since $\varphi$ is odd, $\int G\varphi\,dx=\frac12\int[G(x)-G(L-x)]\varphi\,dx=-\int g\varphi\,dx$. Therefore
\begin{equation}
W=\frac{1+F(L)}2-2\int_0^Lg\varphi\,dx .
\label{W}
\end{equation}

\subsection*{A straight line}

Take $t=x-L/2$ and let $B=L-x$. Writing $y-L/2=t+(y-x)$,
\begin{equation}
\mathcal Kt=t[1-G(x)-G(B)]+J(B)-J(x),
\end{equation}
where, using $K=-G'$ and $G=-F'/2$,
\begin{equation}
J(A)=\int_0^AuK(u)\,du=-AG(A)+\tfrac12[1-F(A)] .
\end{equation}
Since $t+B=L/2$ and $t-x=-L/2$, the terms combine to
\begin{equation}
t-\mathcal Kt=Lg(x)+\tfrac12[F(L-x)-F(x)] .
\end{equation}
If $\beta t$ were the solution, $g/(t-\mathcal Kt)$ would be the constant $\beta$. It is in fact
\begin{equation}
\frac{g}{t-\mathcal Kt}=\frac1{L+r(x)},\qquad
r=\frac{F(L-x)-F(x)}{G(L-x)-G(x)} .
\end{equation}

\subsection*{Why this gives bounds}

Consider the half nearer the exit, $s=x-L/2>0$. For odd functions the kernel there is $K(|s-s'|)-K(s+s')\ge0$, and its integral over $s'$ is below 1. Let $\beta_+$ be the largest value of $1/(L+r)$ and set $\delta=\beta_+t-\varphi$. Then $\delta-\mathcal K\delta=\beta_+(t-\mathcal Kt)-g\ge0$. Suppose $\delta$ had a negative minimum $-m$. At that point the inequality would demand $\mathcal K\delta\le-m$, but the kernel's properties give $\mathcal K\delta>-m$. So $\delta\ge0$. The same argument with the smallest value $\beta_-$ gives
\begin{equation}
\beta_-t\le\varphi\le\beta_+t\qquad(x>L/2).
\end{equation}

For $L=2$ the extremes of $r$ lie at the centre and the end. To see this, let $N(s)=F(1-s)-F(1+s)$ and $D(s)=G(1-s)-G(1+s)$, so $r=N/D$, and let $p=N'/D'$. With $\kappa=-K'=12/h^5$,
\begin{equation}
N''=2\int_{1-s}^{1+s}\kappa\,dz,\qquad
D''=\int_{1-s}^{1+s}\frac{5z}{z^2+4}\,\kappa\,dz .
\end{equation}
On $[0,2]$ the function $5z/(z^2+4)$ is increasing and concave, while $\kappa$ decreases. Its $\kappa$-weighted mean is then at most its plain mean, which is at most its midpoint value, 1. Hence $N''/D''\ge2$. From $p'=(D''/D')(N''/D''-p)$, $p$ cannot fall while $p\le2$, and once it has reached 2 it stays at or above 2.

Now $r$ is the average of $p$ over $(0,s)$ with weight $D'>0$, so $r\le p$ as long as $p$ has not passed 2. Also $r'=(D'/D)(p-r)$. If $r$ reached 2 it could not come back below 2, yet its end value is 1.886. So $r<2$ throughout, $r\le p$, and $r$ does not decrease from centre to end. The two extremes are
\begin{align}
r_{\rm centre}&=\frac{2G(1)}{K(1)}=\frac{2(0.170820)}{0.186950}=1.8274,\\
r_{\rm end}&=\frac{1-F(2)}{\frac12-G(2)}=\frac{0.828427}{0.439340}=1.8856 .
\end{align}
They give $\beta_+=1/3.8274=0.26127$ and $\beta_-=1/3.8856=0.25736$.

\subsection*{The value of $W$}

Let $I=\int_0^LF\,dx$. As $g$ and $t$ are odd, and $\int xG\,dx=\frac12[I-LF(L)]$ by parts,
\begin{align}
\int_0^Lgt\,dx&=-\int_0^LGt\,dx
=\frac L4[1-F(L)]-\frac12[I-LF(L)]\nonumber\\
&=\frac L4[1+F(L)]-\frac I2 .
\end{align}
For $L=2$, $F(2)=(\sqrt2-1)^2=0.171573$ and
\begin{equation}
I=\left[z+\frac{z^3}6-\frac{h^3}6\right]_0^2=\frac{14-8\sqrt2}{3}=0.895431 ,
\end{equation}
so $\int gt\,dx=0.585786-0.447715=0.138071$. Equation (\ref{W}) now yields
\begin{align}
W&\ge0.585786-2(0.26127)(0.138071)=0.5136,\\
W&\le0.585786-2(0.25736)(0.138071)=0.5147 .
\end{align}

A sharper upper bound follows from the identity
\begin{align}
\int f(f-\mathcal Kf)\,dx={}&\int f^2[G(x)+G(L-x)]\,dx\nonumber\\
&+\tfrac12\iint K(|x-y|)[f(x)-f(y)]^2dx\,dy\ge0 .
\end{align}
Put $f=\varphi-\beta t$ and $M=\int t(t-\mathcal Kt)dx$. Because $K$ is symmetric, this reads $\int g\varphi-2\beta\int gt+\beta^2M\ge0$. The choice $\beta=\int gt/M$ gives $\int g\varphi\ge(\int gt)^2/M$. Here
\begin{align}
M&=L\int gt\,dx-\int_0^LxF\,dx+\frac L2I\nonumber\\
&=0.276142-0.638733+0.895431=0.532840,
\end{align}
with $\int_0^2xF\,dx=4-3\sqrt2+\operatorname{arsinh}1=0.638733$. Thus
\begin{equation}
W\le0.585786-\frac{2(0.138071)^2}{0.532840}<0.514232 .
\end{equation}
Numerical solution of the balance equation gives $W=0.514231$, only about $10^{-6}$ below this bound, so the straight line is already very good. Following a million molecules from wall to wall, without using $F$, $G$ or $K$, gives $0.5141\pm0.0005$ (one standard error). To three digits, $W=0.514$.

\subsection*{The comparison}

At $L=d$ the interpolation gives $1/(1+\frac34)=\frac47=0.5714$. Relative to the accurate value,
\begin{equation}
\frac{W_{\rm int}}W-1=\frac{0.5714}{0.5142}-1=0.111 .
\end{equation}
The estimate is too high by about 11 percent. The bounds derived by hand suffice for this conclusion: they confine the excess to between 11.0 and 11.3 percent.

\section*{Variation 1: very short and very long tubes}

\emph{Where does the excess come from, and is it largest at $L=d$?}

For $L\ll1$ in units of the radius, $F(L)\simeq1-L$. The fraction $L$ hits the wall and, since $w\simeq\frac12$, half of it returns to the entrance. In ordinary units $L$ becomes $2L/d$, so
\begin{equation}
W\simeq1-\frac Ld,\qquad W_{\rm int}\simeq1-\frac{3L}{4d}.
\end{equation}
The interpolation sends back too few molecules, and its relative excess starts as $L/(4d)$. At $L/d=0.1$ this predicts 2.5 percent; the computed excess is 2.3 percent.

For a very long tube, take the flux leaving the wall, relative to that entering the mouth, to fall linearly from 1 to 0, neglecting end corrections. A linear profile satisfies the wall balance far from the ends, because $K$ is the same in both directions. The net flow through a cross-section, divided by the inflow over the mouth area $\pi$, is
\begin{equation}
W\simeq\frac1\pi\int_0^\infty2\pi G(u)\frac{2u}{L}\,du
=\frac4L\int_0^\infty uG\,du=\frac2L\int_0^\infty F\,du=\frac8{3L}.
\end{equation}
The factor $2u/L$ is the difference between the wall fluxes at distance $u$ on either side. The last integral is $\frac43$, since $z+z^3/6-h^3/6$ tends to zero at large $z$ and equals $-\frac43$ at $z=0$. In ordinary units $W\simeq4d/(3L)$, which is also the long-tube limit of $W_{\rm int}$. The approach is slow: the accurate $W$ is 0.82, 0.948 and 0.984 of this limit at $L/d=10$, 50 and 200.

The relative excess therefore vanishes at both extremes and peaks between them. Numerically the peak is 12.2 percent, near $L/d=1.9$. The case $L=d$ is close to the worst, but is not the worst.

\section*{Variation 2: ammonia in a 100 nm hole}

\emph{During atomic layer deposition of AlN, ammonia at $0.1$ Torr and $600$ K enters a through-hole with $d=L=100$ nm. How many molecules pass per second?}

The flux onto the mouth is $p/\sqrt{2\pi mk_BT}$, with $m$ the molecular mass. It equals $3.475\times10^5\ {\rm nm^{-2}\,s^{-1}}$. Multiplication by the mouth area, $\pi(50\ {\rm nm})^2=7854\ {\rm nm^2}$, gives $2.73\times10^9$ arrivals per second. With $W=0.514$, $1.40\times10^9$ pass each second; the interpolation would give $1.56\times10^9$.

Are gas collisions negligible? Imagine equal gas at both ends, all molecules having speed $v$ and number density $n$. The hole holds $n\pi a^2L$ molecules, where $a$ is the radius, and $2\pi a^2nv/4$ enter per second. The mean stay is the quotient, $2L/v$, so the mean path inside is $2L$. By symmetry this holds for entry from either end, and without gas collisions the two streams are independent. For a rough molecular diameter $\sigma=0.4$ nm, the mean free path $k_BT/(\sqrt2\pi\sigma^2p)$ is $8.7\times10^5$ nm. With equal gas at both ends an entering molecule would thus suffer about $200/(8.7\times10^5)=2.3\times10^{-4}$ gas collisions. With the far space empty the hole holds less gas, so the number is smaller still. Only ammonia is counted here; a carrier gas of similar molecular size and mass that brought the total pressure to 1 Torr would raise the count about tenfold, which is still negligible. The mean free path varies as $1/p$; near 760 Torr at this temperature it would be about 115 nm, and the free-molecular result would fail.

The pressure and temperature are roughly typical of such a process, but the open far end and modest depth are simplifications: a coated feature can also be blind or much deeper. Real walls also break the assumptions made about them. While the surface is still reacting, some molecules are lost. A loss of 1 percent per wall hit lowers $W$ to 0.505, and 10 percent lowers it to 0.436. If instead 10 percent of the wall hits are mirror reflections, $W$ rises to about 0.548. These fractions are trial values, not measured properties of AlN. The finite molecular size narrows the usable bore and lowers the rate by about 1 percent.

The largest change among those considered comes from the film itself. A 5 nm coating on all surfaces, idealised as keeping the rims sharp, leaves $d=90$ nm and $L=110$ nm, with $W=0.467$. At fixed pressure and temperature the rate changes by the factor
\begin{equation}
\left(\frac{90}{100}\right)^2\frac{0.467}{0.514}=0.74,
\end{equation}
a fall of 26 percent. A conformal film would round both rims to a radius of 5 nm; following molecules through that shape gives a factor of about 0.76, a fall of about 24 percent. Either way, for this hole and a 5 nm film, updating the dimensions matters more than replacing the interpolation by the accurate $W$. The ranking depends on the values chosen: with sharp rims it reverses for films thinner than about 1.8 nm, and a loss of about 20 percent per wall hit would lower the rate as much as the 5 nm film does.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Geometry in units of the radius: L = d = 2.0
F(L), direct transmission: 0.171573
G(L): 0.060660;  G(1): 0.170820;  K(1): 0.186950
[1+F(L)]/2: 0.585786
Integral of F from 0 to L: 0.895431 radius
Integral of x F from 0 to L: 0.638733 radius^2
Integral of g t: 0.138071 radius^2
Integral of t(1-K)t: 0.532840 radius^3
r at centre, end: 1.827440, 1.885618 radius
Slope bounds: 0.257359, 0.261271 per radius
Best trial slope: 0.259123 per radius
Bounds on W: 0.51364, 0.51472
Variational upper bound on W: 0.514232
W from wall equation: 0.514231
W from tracing: 0.5141 +/- 0.0005
Interpolation at L=d: 0.571429
Excess over W: 11.12 percent
Bounds on excess: 11.02, 11.25 percent
1/W: 1.9447;  1/interpolation: 1.7500
(1-W)/(L/d) at L/d=0.01: 0.9901
Same for interpolation: 0.7444
W/(4d/3L) at L/d=10: 0.8199
W/(4d/3L) at L/d=50: 0.9479
W/(4d/3L) at L/d=200: 0.9838
L/d=0.1: W=0.90922, interpolation=0.93023, excess=2.31 percent
L/d=0.5: W=0.67198, interpolation=0.72727, excess=8.23 percent
L/d=2: W=0.35657, interpolation=0.40000, excess=12.18 percent
L/d=5: W=0.19094, interpolation=0.21053, excess=10.26 percent
L/d=10: W=0.10932, interpolation=0.11765, excess=7.62 percent
L/d=50: W=0.02528, interpolation=0.02597, excess=2.76 percent
Largest excess: 12.18 percent at L/d=1.92
Hole d, L: 100, 100 nm
NH3 pressure: 0.1 Torr; T: 600 K
Molar mass: 17.031 g/mol; diameter: 0.4 nm
Impingement flux: 3.4750e+05 nm^-2 s^-1
Arrivals at mouth: 2.7292e+09 s^-1
Transmitted, accurate W: 1.4035e+09 s^-1
Transmitted, interpolation: 1.5596e+09 s^-1
Mean free path: 8.741e+05 nm
Traced mean path / L: 1.999
Gas collisions per entering molecule: 2.29e-04
W with 1, 10 percent wall loss: 0.5053, 0.4355
W with 10 percent mirror reflection: 0.548
Rate change, molecular size: -0.98 percent
Film: 5.0 nm; new d, L: 90, 110 nm
W with film: 0.4672; rate change: -26.4 percent
\end{verbatim}
